# Permittivity, band gap and midgap tunnelling at fixed equivalent oxide thickness, part 2

A gate insulator must give a prescribed capacitance per area and pass as little current as possible. Films with different gaps $E_g$ and relative permittivities $\varepsilon$ are compared at equal equivalent oxide thickness $t_{\rm eq}$, the thickness of SiO2 ($\varepsilon_{\rm ox}=3.9$) with the same capacitance. The film fills $0<x<d$, with $d=t_{\rm eq}\varepsilon/\varepsilon_{\rm ox}$, and has the mirror-symmetric bands of

$$
H=\hbar v k\,\sigma_x+\frac{E_g}{2}\,\sigma_z .
$$

Here $k$ is the wave number along the normal, $\sigma_x,\sigma_y,\sigma_z$ are Pauli matrices, and the interband velocity $v$ is common to all materials. Energy $E$ is measured from midgap, $m=E_g/(2v^2)$ is the band-edge mass, $m_0$ the free-electron mass and $e$ the elementary charge. In the gap, waves decay as $e^{-\kappa x}$:

$$
\kappa(E)=\frac{\sqrt{(E_g/2)^2-E^2}}{\hbar v},\qquad
\kappa_0=\frac{E_g}{2\hbar v},\qquad
S=2\kappa_0d=\frac{t_{\rm eq}\varepsilon E_g}{\varepsilon_{\rm ox}\hbar v}.
$$

$S$ always means the midgap, zero-bias exponent. It is the same along a curve $\varepsilon=C/E_g$ with constant $C$. The midgap transfer matrix is $e^{-(S/2)\sigma_y}$. In (d), gapless contacts with $H=\hbar vk\sigma_x$ gave the transmission $T=1/\cosh^2(S/2)\approx4e^{-S}$ for $S\gg1$. In (e), a numerical chain of discrete sites confirmed this.

From (f), an electron at constant energy $E=\delta$ has the exponent

$$
2\kappa(\delta)d=S\sqrt{1-\left(\frac{2\delta}{E_g}\right)^2}.
$$

With a film voltage $V$, the electron energy relative to local midgap rises by $eVx/d$, and the exponent is $2\int_0^d\kappa\,dx$.

In the example, $t_{\rm eq}=1$ nm and $\hbar v=0.8557$ eV nm:

| Film | $\varepsilon$ | $E_g$ (eV) | $d$ (nm) | $S$ | Exponent at $\delta=1$ eV | Change of $S$ at 0.5 V |
|---|---:|---:|---:|---:|---:|---:|
| A | 20 | 6 | 5.13 | 35.96 | 33.90 | −0.17 |
| B | 24 | 5 | 6.15 | 35.96 | 32.96 | −0.24 |
| C | 40 | 3 | 10.26 | 35.96 | 26.80 | −0.68 |
| SiO2 | 3.9 | 9 | 1.00 | 10.52 | 10.26 | −0.02 |

### (g) Include motion parallel to the film. Do equal midgap exponents give equal currents?

**Solution.** Let the bands be isotropic, so that $k^2$ is replaced by $k_x^2+k_\parallel^2$, and let $k_\parallel$ be conserved. With $k_x=i\kappa$ and $E=0$,

$$
0=\left(\frac{E_g}{2}\right)^2+(\hbar v)^2(k_\parallel^2-\kappa^2),
\qquad
\kappa^2=\kappa_0^2+k_\parallel^2 .
$$

Parallel motion increases the decay. Suppose that the contacts supply all the relevant $k_\parallel$ and couple to them equally. Relative to normal incidence, the effective number of channels per area and per spin is

$$
N=\int\frac{d^2k_\parallel}{(2\pi)^2}e^{-2d(\kappa-\kappa_0)}
=\frac1{2\pi}\int_0^\infty k_\parallel e^{-2d(\kappa-\kappa_0)}dk_\parallel .
$$

At fixed $\kappa_0$, $\kappa\,d\kappa=k_\parallel dk_\parallel$. With $\kappa=\kappa_0+y$,

$$
N=\frac1{2\pi}\int_0^\infty(\kappa_0+y)e^{-2dy}dy
=\frac1{2\pi}\left(\frac{\kappa_0}{2d}+\frac1{4d^2}\right).
$$

Taking out $\kappa_0/(2d)$ leaves $1+1/(2\kappa_0d)=1+1/S$ in the bracket:

$$
N=\frac{\kappa_0}{4\pi d}\left(1+\frac1S\right).
$$

Since $\kappa_0\propto E_g$ and $d\propto\varepsilon$, the channel density at fixed $S$ is proportional to $E_g/\varepsilon$. On the curve $\varepsilon=C/E_g$ it is proportional to $E_g^2$. The values for A, B and C are 0.056, 0.039 and 0.014 nm$^{-2}$. Film A therefore passes four times the midgap tunnelling current of C under these assumptions, although $S$ is the same. In the thicker film C the transmitted electrons are confined more closely to normal incidence.

The exponential weight shows which contacts qualify. For $k_\parallel\ll\kappa_0$, $\kappa-\kappa_0\approx k_\parallel^2/(2\kappa_0)$, and the weight is $e^{-dk_\parallel^2/\kappa_0}$. Its width is $\sqrt{\kappa_0/d}$, which is 0.83 nm$^{-1}$ for A and 0.41 nm$^{-1}$ for C. A contact that offers a smaller range of $k_\parallel$ reduces the difference between the films. The gapless contacts of (d), extended isotropically to three dimensions, have only $k_\parallel=0$ at this energy and do not qualify; gapless contacts with the same $v$ do qualify if their bands are shifted so that the Fermi wave number is well above these widths.

### (h) When does thermal emission over the barrier replace tunnelling at midgap?

**Solution.** Let the contact Fermi level lie at film midgap. An electron at energy $E>0$, several $kT$ above the Fermi level, is present with weight $e^{-E/kT}$; in this part $k$ next to $T$ is Boltzmann's constant and $T$ the temperature. Combining this weight with tunnelling gives the exponent

$$
\Phi(E)=\frac{E}{kT}+S\sqrt{1-\left(\frac{2E}{E_g}\right)^2}.
$$

With $z=2E/E_g$, this is $\Phi=zE_g/(2kT)+S\sqrt{1-z^2}$, and

$$
\frac{d^2\Phi}{dz^2}=-\frac{S}{(1-z^2)^{3/2}}<0 .
$$

A function with negative second derivative has its minimum over an interval at an end of the interval. The easiest path is therefore tunnelling at midgap, with exponent $S$, or passage at the band edge, with exponent $E_g/(2kT)$. With no field in the film, as assumed in $\Phi(E)$, no intermediate energy is favoured. A finite film voltage thins the barrier near the band edge, and the easiest path can then lie below the edge (thermally assisted tunnelling). Holes give the same comparison by symmetry. On exponents alone, emission over the barrier wins when

$$
\frac{E_g}{2kT}<S=\frac{E_gd}{\hbar v}
\qquad\Longleftrightarrow\qquad
d>\frac{\hbar v}{2kT}.
$$

The gap cancels, and the condition becomes one on thickness. At 358 K, $kT=0.03085$ eV, and the limiting thickness is $0.8557/0.0617=13.9$ nm. On the curve with $S=35.96$ this corresponds to

$$
E_g=2kTS=2(0.03085)(35.96)\ {\rm eV}=2.22\ {\rm eV}.
$$

A numerical scan over $E$ placed the minimum at midgap for a gap 3% above this value and at the band edge for a gap 3% below it. Prefactors have been left out, so the real change of mechanism is not a sharp line at 2.22 eV.

The thermal exponents of A, B and C are 97.2, 81.0 and 48.6, all above 35.96. Now let the Fermi level lie 1 eV above midgap, towards the conduction band. The barriers fall to 2.0, 1.5 and 0.5 eV, and the thermal exponents to 64.8, 48.6 and 16.2. The tunnelling exponents from (f) are 33.90, 32.96 and 26.80. Tunnelling still has the smaller exponent in A and B, but over-barrier emission has it in C. These values are for zero field. With 0.5 V across C, tunnelling at the Fermi level has the exponent 18.6, and the smallest exponent, 14.5, occurs about 0.16 eV below the source-side band edge. Equality at midgap says nothing about this change of mechanism.

### (i) Estimate the effects of the free-electron kinetic term, image charges and an SiO2 interlayer.

**Solution.** The mirror-symmetric Hamiltonian omits the kinetic energy $\hbar^2k^2/(2m_0)$ on both diagonals. To size it, restore it and set $k=i\kappa$ and $E=0$. With $c=\hbar^2/(2m_0)$, the determinant of the Hamiltonian must vanish:

$$
\left(-c\kappa^2+\frac{E_g}{2}\right)\left(-c\kappa^2-\frac{E_g}{2}\right)-(i\hbar v\kappa)^2=0 .
$$

Multiplying out gives

$$
c^2\kappa^4+(\hbar v\kappa)^2=\left(\frac{E_g}{2}\right)^2 .
$$

Divide by $(E_g/2)^2$ and write $w=(\kappa/\kappa_0)^2$. The second term becomes $w$, and the first becomes $\rho^2w^2$ with

$$
\rho=\frac{2c\kappa_0^2}{E_g}=\frac{E_g}{4m_0v^2}=\frac{m}{2m_0}.
$$

Here $m=E_g/(2v^2)$ is the mass of the original model. For $\rho\ll1$, $w+\rho^2w^2=1$ gives $w\approx1-\rho^2$, so $\kappa/\kappa_0\approx1-\rho^2/2$. For A, $\rho=0.156$, and the leading change of $S$ is $-35.96\times0.0122=-0.44$. Solving the determinant numerically gives $-0.42$, $-0.30$ and $-0.11$ for A, B and C. The quartic also has a root with real $k\approx23$ nm$^{-1}$, where the lower band bends back up; this lies far outside the range of a band-edge model and is discarded. At midgap the term splits the equal exponents slightly. Away from midgap its effect depends on the sign of $E$, because the term breaks the mirror symmetry of the bands: it changes the exponents by $-1.9$, $-1.8$ and $-1.3$ at $E=1$ eV, but by $+1.5$, $+1.6$ and $+1.5$ at $E=-1$ eV.

An added carrier also polarizes the contacts. Treat them as ideal conducting planes and place the carrier midway between them. Its images lie at distances $nd$ on both sides, with signs $(-1)^n$. The energy of a charge with its own images carries a factor $1/2$, so

$$
U=\frac12\frac{e^2}{4\pi\varepsilon_0\varepsilon_{\rm opt}}\,
2\sum_{n=1}^{\infty}\frac{(-1)^n}{nd}
=-\frac{e^2\ln2}{4\pi\varepsilon_0\varepsilon_{\rm opt}d}.
$$

The optical permittivity $\varepsilon_{\rm opt}$ is used on the assumption that the ions do not follow the tunnelling carrier. The conduction edge moves down by $|U|$, and the valence edge up by the same amount. The half gap thus shrinks by $|U|$. If this midplane shift is applied throughout the film,

$$
\Delta S=-\frac{2d|U|}{\hbar v}
=-\frac{2e^2\ln2}{4\pi\varepsilon_0\varepsilon_{\rm opt}\hbar v}.
$$

The thickness cancels. With $\varepsilon_{\rm opt}=4$ for all three films, $|U|=0.049$ eV in A and $\Delta S=-0.58$ in each film. This underestimates the effect, because the image energy is weakest at the midplane and grows without limit towards the contacts. Integrating the classical image energy over the film, with $\kappa$ set to zero where the gap closes, gives about $-2.3$ in each film. The gap closes only 0.03 to 0.06 nm from the contacts, below an atomic spacing, where the classical image no longer applies. Holding the image energy constant within 0.2 nm of each contact gives $-1.5$, $-1.6$ and $-1.8$ instead, so both the size of the shift and its equality in the three films depend on this cutoff. Different optical permittivities would also give different shifts.

Finally, let 0.4 nm of the total $t_{\rm eq}=1$ nm be SiO2, with the same $v$ and an aligned midgap. Both midgap transfer matrices are exponentials of $\sigma_y$. They commute, and their exponents add:

$$
S_{\rm stack}=0.6S+2\kappa_{0,\rm ox}(0.4\ {\rm nm})
=0.6(35.96)+2(5.259)(0.4)=25.78 .
$$

The equivalence of A, B and C survives, but each loses 10.2 from its exponent. The chain of part (e), with the interlayer included, agreed with $\ln T=\ln4-S_{\rm stack}$ to within 0.05.

### (j) What may be concluded for a real gate stack?

**Solution.** At midgap and 0.5 V, the small effects can be combined for A and C by treating them as additive in the logarithm. The channel density favours current in A by $\ln4=1.39$. The free-electron term adds $0.42-0.11=0.31$. The bias correction favours C by $0.68-0.17=0.51$. The result is $1.39+0.31-0.51=1.19$, so for electrons injected at midgap A would pass about three times the current of C. If electrons from the whole 0.5 eV below that energy contribute equally, the ratio is about four. A 1 eV misalignment reverses the order: C then has the smaller tunnelling exponent by about 7 and, if the Fermi level is displaced as in (h), an even smaller thermal exponent. Band alignment therefore matters more here than the small corrections at midgap.

The parameters of film A lie in the rough range of high-permittivity gate oxides, and a gap near 9 eV is a rough value for SiO2. The common $v$ is a model choice, not a measured property of these materials. Films of 5 to 10 nm are thicker than the few nanometres typical of scaled transistor gates, where an interlayer takes part of $t_{\rm eq}$. Silicon contacts do not generally place electrons at oxide midgap. For SiO2, a conduction-band barrier of roughly 3 eV means $\delta\approx1.5$ eV, which lowers the model exponent from 10.5 to about 9.9. At 0.5 V the field in SiO2 is 5 MV/cm, about half of a rough breakdown strength of 10 MV/cm. In A it is 0.97 MV/cm, about a fifth of an assumed rough strength of 5 MV/cm.

Defects break the assumption of a perfect film. Consider one state at midgap in the middle of the film, through which an electron passes in two independent steps. Each step crosses $d/2$ and has the exponent $S/2\approx18$, so the rate of this path scales as $e^{-18}$ instead of $e^{-36}$. The current also depends on the number of such states and on their coupling, which the model does not supply. The direct-tunnelling values for A, B and C are therefore not predictions of total leakage.

The product $\varepsilon E_g$ is a sound first comparison of direct tunnelling when $t_{\rm eq}$, $v$ and the contacts are common and the electron energy is near midgap. Near must be read narrowly: at zero bias the tunnelling current of C already overtakes that of A at $\delta\approx0.5$ eV, well below the offset of about 1.5 eV estimated above for SiO2. For such alignments, which are common in real stacks, the band offsets have to be compared as well. Thermal emission and defects can dominate the total leakage even when all these conditions hold. The numerical output below lists the main computed values, but not the free-electron shifts at $E=\pm1$ eV, the real root of the quartic, the integrated image shifts, the exponents of C at 0.5 V in (h), the offset at which A and C change order or the current ratio for the 0.5 eV range; the rows for reflecting contacts, image charges and the interlayer cover only A, B and C.

## Calculated quantities

```
interband velocity: 1.30e+06 m/s
hbar*v: 0.8557 eV nm
equivalent oxide thickness: 1.00 nm
capacitance: 3.45 uF/cm2
permittivity: A 20.0, B 24.0, C 40.0, SiO2 3.9
gap (eV): A 6.0, B 5.0, C 3.0, SiO2 9.0
permittivity*gap (eV): A 120.0, B 120.0, C 120.0, SiO2 35.1
thickness (nm): A 5.128, B 6.154, C 10.256, SiO2 1.000
band-edge mass (m0): A 0.312, B 0.260, C 0.156, SiO2 0.468
midgap kappa (1/nm): A 3.506, B 2.922, C 1.753, SiO2 5.259
midgap exponent S: A 35.96, B 35.96, C 35.96, SiO2 10.52
T = 1/cosh^2(S/2): A 9.67e-16, B 9.67e-16, C 9.67e-16, SiO2 1.08e-04
chain ln T: A -34.573, B -34.573, C -34.573, SiO2 -9.132
chain ln T, reflecting contacts: A -36.731, B -36.733, C -36.734
S at fixed mass of A: A 35.96, B 39.39, C 50.85, SiO2 8.59
channel density (1/nm2): A 0.05592, B 0.03883, C 0.01398, SiO2 0.45829
channel density / that of C: A 4.00, B 2.78, C 1.00, SiO2 32.78
misalignment: 1.0 eV
S misaligned: A 33.90, B 32.96, C 26.80, SiO2 10.26
film voltage: 0.5 V
S change by bias: A -0.167, B -0.241, C -0.677, SiO2 -0.022
field (MV/cm): A 0.97, B 0.81, C 0.49, SiO2 5.00
rough breakdown input (MV/cm): A 5, B 5, C 3, SiO2 10
field/breakdown: A 0.19, B 0.16, C 0.16, SiO2 0.50
temperature: 358 K, kT: 0.03085 eV
thermal exponent, midgap: A 97.2, B 81.0, C 48.6, SiO2 145.9
thermal exponent, misaligned: A 64.8, B 48.6, C 16.2, SiO2 113.5
crossover gap at S of A: 2.22 eV
S change by free-electron term: A -0.420, B -0.296, C -0.108, SiO2 -0.264
optical permittivity, model films: 4.0
image edge shift (eV): A 0.0487, B 0.0405, C 0.0243
S change by midplane image: A -0.583, B -0.583, C -0.583
SiO2 interlayer: 0.4 nm
S with interlayer: A 25.78, B 25.78, C 25.78
```
